# Why the Two-Dimensional Thomas-Fermi Screening Length Does Not Depend on Density: a program that tests the result

```python
# Result under test: at zero temperature the Thomas-Fermi screening length of a
# one-subband parabolic 2D electron gas is a/2 at every density, whereas in 3D
# it is sqrt(pi*a/(4*kF)), which falls as density^(-1/6).
# a = kappa*hbar^2/(m*e^2): effective Bohr radius; kF: Fermi wavenumber;
# D = dn/dmu: density of states at the Fermi level (both spins).
# Internal units: nm and eV; "coulomb" is e^2/kappa in Gaussian notation.
import numpy as np
import mpmath as mp
from scipy import constants as sc
from scipy.integrate import quad
from scipy.linalg import eigh_tridiagonal
from scipy.optimize import brentq
from scipy.special import j1

pi = np.pi
mass, kappa = 0.28, 10.0              # rough values for Ga2O3
width, barrier, band_gap = 4.0, 0.4, 4.8   # nm, eV, eV (rough)
temperature = 300.0
sheet_densities = [0.02, 0.05]        # nm^-2 (1 nm^-2 = 1e14 cm^-2)
bulk_densities = [0.004, 0.01]        # nm^-3 (1 nm^-3 = 1e21 cm^-3)

coulomb = sc.e / (4 * pi * sc.epsilon_0) * 1e9 / kappa
hbar2_m = sc.hbar**2 / (mass * sc.m_e * sc.e) * 1e18
kT = sc.k * temperature / sc.e
bohr = hbar2_m / coulomb
dos2 = 1 / (pi * hbar2_m)
length2 = bohr / 2
qs = 1 / length2


def lattice_points(radius, dim):
    """Number of integer lattice points inside a circle or a sphere."""
    x = np.arange(-int(radius), int(radius) + 1, dtype=float)
    rest = radius**2 - x**2
    if dim == 3:
        rest = (rest[:, None] - x**2).ravel()
    rest = rest[rest >= 0]
    return np.sum(2 * np.floor(np.sqrt(rest)) + 1)


def counted_dos(dim, power, coeff, kf, box):
    """dn/dE by counting periodic-box states of the band E = coeff*k^power."""
    e_f = coeff * kf**power
    n = []
    for energy in (0.95 * e_f, 1.05 * e_f):
        k = (energy / coeff)**(1 / power)
        n.append(2 * lattice_points(k * box / (2 * pi), dim) / box**dim)
    return (n[1] - n[0]) / (0.1 * e_f)


print(f"mass {mass} m_e, kappa {kappa}, T {temperature} K")
print(f"well {width} nm, barrier {barrier} eV, gap {band_gap} eV")
print(f"effective Bohr radius a = {bohr:.3f} nm")
print(f"2D density of states = {dos2*1e11:.3e} cm^-2 meV^-1")
print(f"2D screening length a/2 = {length2:.3f} nm = {length2*10:.2f} angstrom")
print(f"2D screening wavenumber qs = {qs:.3f} nm^-1")

# Power laws of D with kF: which part is played by dimension, which by the band
for dim, power in [(2, 2), (3, 2), (2, 1), (2, 4)]:
    box = 2 * pi * (1000 if dim == 2 else 200)
    low = counted_dos(dim, power, 1.0, 1.0, box)
    high = counted_dos(dim, power, 1.0, 2.0, box)
    exponent = np.log(high / low) / np.log(2)
    assert abs(exponent - (dim - power)) < 0.015
    print(f"counted: {dim}D, E~k^{power}: D ~ kF^({exponent:.3f})")

# Electrostatics of a sheet from the bulk Coulomb kernel
for q in (0.5, 2.0):
    sheet = quad(lambda kz: 4 * pi / (q**2 + kz**2) / (2 * pi),
                 -np.inf, np.inf)[0]
    assert abs(sheet / (2 * pi / q) - 1) < 1e-7

# Screening lengths from counted states against the closed formulas
for n in sheet_densities:
    kf = np.sqrt(2 * pi * n)
    d = counted_dos(2, 2, hbar2_m / 2, kf, 40000.0)
    counted_length = 1 / (2 * pi * coulomb * d)
    assert abs(counted_length / length2 - 1) < 0.004
    print(f"2D n={n*1e14:.1e} cm^-2: counted length {counted_length:.3f} nm")
lengths3 = []
for n in bulk_densities:
    kf = (3 * pi**2 * n)**(1 / 3)
    d = counted_dos(3, 2, hbar2_m / 2, kf, 4000.0)
    counted_length = 1 / np.sqrt(4 * pi * coulomb * d)
    formula = np.sqrt(pi * bohr / (4 * kf))
    assert abs(counted_length / formula - 1) < 0.004
    lengths3.append(formula)
    print(f"3D n={n*1e21:.1e} cm^-3: counted {counted_length:.3f}, "
          f"formula {formula:.3f} nm")
print(f"3D length ratio, dense/dilute = {lengths3[1]/lengths3[0]:.3f}")


# Thomas-Fermi potential of a charge in the sheet, in units of charge/(kappa*length2)
def screened(x):
    return quad(lambda s: np.exp(-s) * s / (x * x + s * s)**1.5,
                0, 60, limit=300, epsabs=1e-13)[0]


for x in (1.0, 3.0):
    hankel = mp.quadosc(lambda q: mp.besselj(0, q * x) / (q + 1),
                        [0, mp.inf], zeros=lambda j: mp.pi * (j - 0.25) / x)
    assert abs(float(1 / x - hankel) - screened(x)) < 1e-5
assert abs(screened(40.0) * 40.0**3 - 1) < 0.01
x10 = 10.0 / length2
print(f"TF potential/bare potential at 10 nm = {x10*screened(x10):.5f}")
print(f"same from the 1/r^3 tail = {1/x10**2:.5f}")


# Static Lindhard response over D, summed over strips of the Fermi disc
def lindhard(q, kf):
    def strip(t):
        k = kf * np.cos(t)
        return k * np.log(abs((2 * k + q) / (2 * k - q)))
    cuts = [0, pi / 2]
    if q < 2 * kf:
        cuts.insert(1, np.arccos(q / (2 * kf)))
    total = sum(quad(strip, a, b, limit=300)[0]
                for a, b in zip(cuts[:-1], cuts[1:]))
    return 2 * total / (pi * q)


for q in (0.5, 1.5):
    assert abs(lindhard(q, 1.0) - 1) < 1e-5
for q in (2.5, 4.0):
    assert abs(lindhard(q, 1.0) - (1 - np.sqrt(1 - 4 / q**2))) < 1e-5

# Quantum well with finite barriers: two lowest levels
dz = 0.02
z = dz * np.arange(-400, 401)
inside = np.abs(z) - width / 2
well = np.where(inside > dz / 2, barrier,
                np.where(inside < -dz / 2, 0.0, barrier / 2))
hop = hbar2_m / (2 * dz**2)
levels, states = eigh_tridiagonal(well + 2 * hop, -hop * np.ones(len(z) - 1),
                                  select='i', select_range=(0, 1))
k_top2 = 2 * barrier / hbar2_m
half = width / 2
k_even = brentq(lambda k: k * np.sin(k * half)
                - np.sqrt(k_top2 - k * k) * np.cos(k * half), 0.01, pi / width)
k_odd = brentq(lambda k: k * np.cos(k * half)
               + np.sqrt(k_top2 - k * k) * np.sin(k * half),
               pi / width, 2 * pi / width)
for level, k in zip(levels, (k_even, k_odd)):
    assert abs(level - hbar2_m * k * k / 2) < 5e-4
profile0, profile1 = states[:, 0]**2, states[:, 1]**2
distance = np.abs(z[:, None] - z[None, :])
bare_gap = levels[1] - levels[0]
# first-order Hartree shift of the gap per unit sheet density
shift = -2 * pi * coulomb * ((profile1 - profile0) @ distance @ profile0)
n_second = bare_gap / (1 / dos2 - shift)
print(f"well levels = {levels[0]*1e3:.1f}, {levels[1]*1e3:.1f} meV")
print(f"symmetric doping: second subband fills near {n_second*1e14:.2e} cm^-2")

# A second occupied subband doubles the number of states per energy
k_upper = np.sqrt(2 * 0.5 * bare_gap / hbar2_m)
k_lower = np.sqrt(2 * 1.5 * bare_gap / hbar2_m)
two_bands = sum(counted_dos(2, 2, hbar2_m / 2, k, 40000.0)
                for k in (k_lower, k_upper))
assert abs(two_bands / dos2 - 2) < 0.01
print(f"counted D with two subbands / D with one = {two_bands/dos2:.3f}")


def form_factor(q):
    return profile0 @ np.exp(-q * distance) @ profile0


nodes, weights = np.polynomial.legendre.leggauss(24)
nodes, weights = (nodes + 1) / 2, weights / 2


def exchange_density(n, thick):
    """Exchange energy per area from the static structure factor.

    Equal spin populations; the thick case uses the empty-well state.
    """
    kf = np.sqrt(2 * pi * n)
    hole = 2 / pi * (np.arccos(nodes) - nodes * np.sqrt(1 - nodes**2))
    f = np.array([form_factor(2 * kf * x) for x in nodes]) if thick else 1.0
    return -n * coulomb * kf * np.sum(weights * f * hole)


def exchange_factor(n, thick):
    """(dmu/dn with exchange) / (dmu/dn without)."""
    h = 0.02 * n
    e = [exchange_density(n + s * h, thick) for s in (-1, 0, 1)]
    return 1 + dos2 * (e[0] - 2 * e[1] + e[2]) / h**2


def carriers(mu):
    """2D density at temperature T by integration over energy."""
    return quad(lambda e: dos2 / (1 + np.exp((e - mu) / kT)),
                0, max(mu, 0) + 40 * kT, epsabs=1e-14, limit=300)[0]


for n in sheet_densities:
    kf = np.sqrt(2 * pi * n)
    e_f = n / dos2
    gap = bare_gap + shift * n
    assert gap > e_f
    # finite temperature
    mu = kT * np.log(np.expm1(e_f / kT))
    assert abs(carriers(mu) / n - 1) < 1e-6
    h = 0.01 * kT
    slope = (carriers(mu + h) - carriers(mu - h)) / (2 * h)
    thermal = 1 - np.exp(-e_f / kT)
    assert abs(slope / dos2 - thermal) < 1e-4
    upper = np.log1p(np.exp((mu - gap) / kT)) / np.log1p(np.exp(mu / kT))
    # exchange: real-space exchange hole against the structure factor
    hole_integral = quad(lambda x: 2 * pi * 0.5 * (2 * j1(x) / x)**2,
                         1e-9, 300, limit=1000)[0]
    real_space = -0.5 * n * n * coulomb * hole_integral / kf
    assert abs(real_space / exchange_density(n, False) - 1) < 2e-4
    strict = exchange_factor(n, False)
    assert abs(strict - (1 - 2 / (pi * kf * bohr))) < 1e-3
    thick = exchange_factor(n, True)
    print(f"--- n = {n*1e14:.1e} cm^-2")
    print(f"E_F = {e_f*1e3:.1f} meV, subband gap = {gap*1e3:.1f} meV")
    print(f"kF = {kf:.3f}, 2kF = {2*kf:.3f} nm^-1")
    print(f"Lindhard response/D at q=qs: {lindhard(qs, kf):.3f}")
    print(f"form factor at q=kF: {form_factor(kf):.3f}")
    print(f"300 K, first subband only: dn/dmu over D = {thermal:.3f}, "
          f"length = {length2/thermal:.3f} nm")
    print(f"300 K: second/first subband population = {upper:.4f}")
    print(f"exchange factor on length, strict sheet = {strict:.3f}")
    print(f"exchange factor on length, real thickness = {thick:.3f}")
    print(f"field at well edge = {2*pi*coulomb*n*10:.3f} MV/cm")

# Dilute (classical) limit: dn/dmu tends to n/kT
mu = -6 * kT
slope = (carriers(mu + 0.01 * kT) - carriers(mu - 0.01 * kT)) / (0.02 * kT)
assert abs(slope * kT / carriers(mu) - 1) < 0.005


# Two-band non-parabolicity: in-plane k^2 = 2m/hbar^2 * E*(1+E/gap) - const
def nonparabolic_dos(energy):
    h = 1e-4
    k2 = [2 / hbar2_m * e * (1 + e / band_gap) for e in (energy - h, energy + h)]
    return (k2[1] - k2[0]) / (2 * h) / (2 * pi)


dos_pair = [nonparabolic_dos(levels[0] + n / dos2) for n in sheet_densities]
change = dos_pair[1] / dos_pair[0] - 1
assert 0 < change < 0.05
print("---")
print(f"non-parabolic change of D between densities = {change*100:.2f} %")
print(f"kT at 300 K = {kT*1e3:.2f} meV")
print("verified")
```

Running it gives:

```
mass 0.28 m_e, kappa 10.0, T 300.0 K
well 4.0 nm, barrier 0.4 eV, gap 4.8 eV
effective Bohr radius a = 1.890 nm
2D density of states = 1.170e+11 cm^-2 meV^-1
2D screening length a/2 = 0.945 nm = 9.45 angstrom
2D screening wavenumber qs = 1.058 nm^-1
counted: 2D, E~k^2: D ~ kF^(0.000)
counted: 3D, E~k^2: D ~ kF^(1.000)
counted: 2D, E~k^1: D ~ kF^(1.000)
counted: 2D, E~k^4: D ~ kF^(-2.000)
2D n=2.0e+12 cm^-2: counted length 0.945 nm
2D n=5.0e+12 cm^-2: counted length 0.945 nm
3D n=4.0e+18 cm^-3: counted 1.739, formula 1.739 nm
3D n=1.0e+19 cm^-3: counted 1.492, formula 1.492 nm
3D length ratio, dense/dilute = 0.858
TF potential/bare potential at 10 nm = 0.00833
same from the 1/r^3 tail = 0.00893
well levels = 49.8, 192.1 meV
symmetric doping: second subband fills near 1.16e+13 cm^-2
counted D with two subbands / D with one = 2.000
--- n = 2.0e+12 cm^-2
E_F = 17.1 meV, subband gap = 134.9 meV
kF = 0.354, 2kF = 0.709 nm^-1
Lindhard response/D at q=qs: 0.258
form factor at q=kF: 0.702
300 K, first subband only: dn/dmu over D = 0.484, length = 1.953 nm
300 K: second/first subband population = 0.0077
exchange factor on length, strict sheet = 0.050
exchange factor on length, real thickness = 0.429
field at well edge = 0.181 MV/cm
--- n = 5.0e+12 cm^-2
E_F = 42.7 meV, subband gap = 123.9 meV
kF = 0.560, 2kF = 1.121 nm^-1
Lindhard response/D at q=qs: 1.000
form factor at q=kF: 0.590
300 K, first subband only: dn/dmu over D = 0.809, length = 1.169 nm
300 K: second/first subband population = 0.0208
exchange factor on length, strict sheet = 0.399
exchange factor on length, real thickness = 0.711
field at well edge = 0.452 MV/cm
---
non-parabolic change of D between densities = 1.04 %
kT at 300 K = 25.85 meV
verified
```
